Gaussian-process prediction of precursor vapour pressure from noisy readings

A deposition process draws its metal precursor from a heated bubbler at 340 K. A new compound is worth making if its vapour pressure there reaches 0.3 Torr. Four related compounds have been measured, with some scatter, and the candidate has not. What do the four readings say about it, and how far can the answer be trusted?

**1. The property and its prior**

Pressures in such a series span decades, so I work with

f = log₁₀(p/Torr) at 340 K,

and quote its errors in decades. The descriptor x is the number of carbon atoms in the molecule. The data are round, chosen values, not measurements:

C8: 5.0 Torr, C10: 2.2 Torr, C12: 1.0 Torr, C16: 0.12 Torr.

Their logarithms are y = (0.6990, 0.3424, 0, −0.9208). The candidates are C14, inside the measured range, and C20, outside it.

Before any reading, f is uncertain. A Gaussian process describes this by making the values of f at any finite set of x jointly normal, with mean m(x) and covariance k(x,x′). I take a falling trend and a smooth departure from it:

m(x) = −0.20 (x − 12)

k(x,x′) = (0.40)² exp[−(x − x′)²/(2·6²)].

The departure has standard deviation 0.40 decade and is correlated over about 6 carbons. A reading is y = f(x) + e, where e is normal, independent of f, with zero mean and standard deviation σ = 0.05 decade. Since 10^0.05 ≈ 1.12, this is a scatter of about 12% in pressure. For now all these parameters count as known.

**2. One reading**

Let a be the prior variance of f at the measured compound, a∗ that at the target, and c their covariance. The noise is independent of both values, so

var y = a + σ², cov(f∗,y) = c.

Noise enlarges the variance of the reading but leaves its covariance with the target alone. Now subtract from f∗ a multiple w of the reading's departure from its mean:

u = f∗ − m∗ − w(y − m).

Its covariance with y is c − w(a + σ²), which vanishes for w = c/(a + σ²). For jointly normal variables, zero covariance means independence (section 3 proves this). Learning y therefore leaves the law of u unchanged, and f∗ = m∗ + w(y − m) + u has

mean m∗ + c(y − m)/(a + σ²)

variance a∗ − 2wc + w²(a + σ²) = a∗ − c²/(a + σ²).

Try C16 alone as a guide to C14. Here a = a∗ = 0.16, a + σ² = 0.1625 and c = 0.15135, so w = 0.931. The C16 reading lies 0.1208 below its trend value of −0.80. The prediction is

−0.40 + 0.931·(−0.1208) = −0.51,

with variance 0.16 − 0.15135²/0.1625 = 0.0190, or a standard deviation of 0.14 decade. One neighbour has cut the uncertainty from 0.40 to 0.14.

Limit: let the target be the measured compound itself, so c = a∗ = a. The variance becomes

a − a²/(a + σ²) = aσ²/(a + σ²),

whose inverse is 1/a + 1/σ². The precisions of prior and reading add. For σ → 0 the reading is believed completely; for σ → ∞ it is ignored.

**3. Many readings and many targets**

Collect the n readings in a vector y with prior mean m, and the target values in f∗ with prior mean m∗. Write

K = k(X,X), K∗ = k(X,X∗), K∗∗ = k(X∗,X∗),

with training compounds X and targets X∗. The noise vector has covariance N, here σ²I. Then y = f(X) + e and f∗ are linear combinations of jointly normal variables, hence jointly normal themselves:

mean of (y, f∗) = (m, m∗)

cov(y,y) = K + N ≡ A, cov(y,f∗) = K∗, cov(f∗,f∗) = K∗∗.

I assume A is positive definite. This holds whenever N is, because K has no negative eigenvalues.

As before, put

u = f∗ − m∗ − Wᵀ(y − m).

The covariance of y with u is K∗ − AW. It vanishes for

W = A⁻¹K∗.

The covariance of u follows by multiplying out, with A symmetric:

C = K∗∗ − WᵀK∗ − K∗ᵀW + WᵀAW.

Each of the last three terms has magnitude K∗ᵀA⁻¹K∗; two are subtracted and one added, so

C = K∗∗ − K∗ᵀA⁻¹K∗.

Now the independence. With v = y − m, the pair (u,v) is jointly normal with zero mean, and its characteristic function is

E exp(i sᵀu + i tᵀv) = exp[−½ sᵀCs − ½ tᵀAt − sᵀcov(u,v)t].

The cross term is zero, so the function is a factor in s times a factor in t. That is the characteristic function of independent vectors, and a characteristic function determines the law. Nothing here required C or K∗∗ to be invertible, so a target may be listed twice or coincide with a training compound.

Fixing y thus leaves u normal with mean zero and covariance C. Therefore f∗ given y is normal, with

μ∗ = m∗ + K∗ᵀA⁻¹(y − m)

C = K∗∗ − K∗ᵀA⁻¹K∗.

These are the predictions sought. The readings' values enter the mean but not the covariance: with the model held fixed, a surprising reading moves the prediction without widening its error bar.

As a check by another road, I took the C8 and C16 readings with C14 as target and integrated Bayes' rule numerically over the three unknown values of f. Mean and variance agreed with the formulas to within 10⁻⁶ in their respective units.

**4. Limits of the general result**

*Vanishing noise.* Let the targets be the training compounds, so K∗ = K = A − N. Then

μ∗ = m + (A − N)A⁻¹(y − m) = y − NA⁻¹(y − m).

If K is invertible and N → 0, the mean passes through every reading. The covariance is K − KA⁻¹K = K − K(I − A⁻¹N) = KA⁻¹N, which tends to zero.

*Far target.* If k decays with distance, K∗ → 0, and the prediction returns to m∗ and K∗∗. The trend then decides the answer.

*One more reading.* After the first data, f∗ and the new reading are still jointly normal. Let the reading then have variance b > 0 and covariance g with one target. Conditioning again, as in section 2, lowers that target's variance by g²/b. Within a fixed model, another reading never raises a predicted variance.

*Repeated readings.* Measure one compound n times with independent noise, and predict its own f. With 1 the vector of ones, A = a11ᵀ + σ²I and K∗ = a1. Since A1 = (na + σ²)1, we have A⁻¹1 = 1/(na + σ²), and

C = a − na²/(na + σ²) = aσ²/(na + σ²).

This falls as σ²/n for large n. The conclusion rests on independent noise, and section 7 shows what a shared error does to it.

**5. The two candidates**

In the order C8, C10, C12, C16, the residuals from the trend are

y − m = (−0.1010, −0.0576, 0, −0.1208),

and the matrix A, in decades², is

0.16250 0.15135 0.12812 0.06578
0.15135 0.16250 0.15135 0.09704
0.12812 0.15135 0.16250 0.12812
0.06578 0.09704 0.12812 0.16250

For C14,

K∗ = (0.09704, 0.12812, 0.15135, 0.15135).

Solving AW = K∗ gives

W = (−0.1565, 0.1312, 0.5551, 0.4787).

The mean is the trend value plus the weighted residuals:

μ = −0.4000 + 0.0158 − 0.0076 + 0 − 0.0578 = −0.4496.

The variance is 0.16 minus the product K∗ᵀW. It is a small difference of nearly equal numbers, so I keep the unrounded result, 0.001898. The standard deviation is 0.044 decade, against 0.14 from C16 alone.

Because 10^f increases with f, quantiles carry over directly. The median pressure is 10^(−0.4496) = 0.36 Torr, with a 95% interval from 0.29 to 0.43 Torr. The threshold is log₁₀ 0.3 = −0.5229, so the probability of reaching it is

Φ[(−0.4496 + 0.5229)/0.0436] = Φ(1.68) = 0.95,

where Φ is the cumulative standard normal distribution.

For C20 the weights are (0.3287, −0.0045, −0.9751, 1.4269). The large weights of opposite sign on C12 and C16 carry the change between their residuals outward; straight-line extrapolation through those two would use −1 and 2. The mean is

μ = −1.6000 − 0.0332 + 0.0003 + 0 − 0.1724 = −1.805,

with standard deviation 0.19 decade. The median is 0.016 Torr and the 95% interval runs from 0.007 to 0.036 Torr. Extrapolation has made the error bar about four times as wide as at C14.

For computation no inverse is needed. Factor A = LLᵀ with L lower triangular, and solve LV = K∗ and Lr = y − m. Then A⁻¹ = L⁻ᵀL⁻¹ gives

μ∗ = m∗ + Vᵀr, C = K∗∗ − VᵀV.

**6. Predicting a value or predicting a reading**

The interval above concerns the true f. If C14 is made and measured, its reading carries fresh noise. When that noise is independent of the training noise, with covariance N∗, variances add:

cov(y∗ given y) = C + N∗.

For C14 the standard deviation becomes √(0.0436² + 0.05²) = 0.066 decade. I drew 200,000 synthetic sets of values and readings from the model. The 95% interval for f contained the true value in 94.9% of them, and the wider interval contained the new reading in 94.9%. The narrower interval contained the new reading in just 80%. A validation measurement judged against the interval for f would make a sound model look overconfident.

What if the variables are not normal? Suppose the means and covariances are unchanged, and predict with any other linear weights V (not the V of section 5). The error is u + (W − V)ᵀ(y − m). Its two parts are uncorrelated, so its covariance is

C + (W − V)ᵀA(W − V).

The added term has no negative eigenvalues, and a constant bias would only add to the mean squared error. The formula therefore remains the best linear predictor. It need not be the best predictor: take f normal with unit variance and e = +1 or −1 with equal chance. Then W = ½, and the linear mean squared error is 1 − ½ = 0.50. But given y, the two noise values have weights proportional to exp[−(y ∓ 1)²/2], hence to exp(±y). The mean noise is tanh y, and the best prediction is y − tanh y. Its mean squared error is 0.45.

**7. Errors that are not independent scatter**

*A shared thermostat error.* If all readings came from one run, a wrong temperature shifts them together. For an ideal vapour and negligible liquid volume, d ln p/dT = ΔH/(RT²), so

df/dT = ΔH/(RT² ln 10) = 0.027 decade/K

for a rough vaporization enthalpy of 60 kJ/mol at 340 K. An offset of standard deviation 1 K, treated as one common shift of standard deviation s = 0.027 decade for all compounds, gives

N = σ²I + s²11ᵀ.

The target is still f at a true 340 K. The standard deviation for C14 rises from 0.044 to 0.051 decade.

Return to the repeated readings of section 4. Now A1 = (na + ns² + σ²)1, and

C = a − na²/[n(a + s²) + σ²] → as²/(a + s²) for n → ∞.

Repetition within one run cannot remove the shared error.

*An uncertain trend.* Give the slope a normal uncertainty b = 0.05 decade per carbon, independent of the departure. This adds b²(x − 12)(x′ − 12) to k(x,x′). C14 hardly notices, at 0.045 decade, while C20 goes from 0.19 to 0.23.

*An incomplete descriptor.* Ti(NMe₂)₂(NEt₂)₂ and Ti(NEtMe)₄ both contain 12 carbons, and x cannot tell them apart. Let each compound have its own independent deviation of standard deviation τ = 0.10 decade. Then τ² joins the diagonal of A, and also the prior variance of a new compound, since its own deviation is part of what we want. The standard deviation for C14 jumps to 0.13 decade.

With all three additions in one calculation, C14 has mean −0.460 and standard deviation 0.133. The probability of reaching 0.3 Torr is

Φ[(−0.460 + 0.523)/0.133] = 0.68,

not 0.95. Nearly all of the loss comes from the descriptor.

**8. Kernel parameters that are not known**

The joint law also gives the probability density of the readings themselves, called the evidence:

ln p(y) = −½(y − m)ᵀA⁻¹(y − m) − ½ ln det A − (n/2) ln 2π.

The first term penalizes a poor fit and the second a model that spreads its predictions widely. Here ln p(y) = 2.40 with y in decades; a density may exceed one.

I let the kernel's amplitude and length vary about 0.40 and 6, each with a normal spread of 0.5 in its natural logarithm, and weighted each pair by this prior times the evidence. The total variance is the average of the individual variances plus the variance of the individual means. For C14 the standard deviation rises slightly, to 0.047. For C20 it falls, from 0.185 to 0.159, while the two means move to −0.458 and about −1.74. This looks odd, since uncertainty has been added. But the second contribution cannot be negative, so the average individual variance must lie below that of the reference kernel: the weighting favours kernels that are more confident at C20. Four readings are a thin basis for that confidence, and I would not quote the smaller error bar as an improvement. Only amplitude and length were varied here; the very smooth Gaussian shape of k was kept, and the narrow C14 interval depends on it. Rougher Matérn kernels with the same amplitude and length give C14 a standard deviation of 0.07 (ν = 5/2) or 0.10 to 0.11 (ν = 3/2) and a probability of 0.86 or 0.76 of reaching 0.3 Torr, with ln p(y) lower by only 0.4 and 0.8, so four readings cannot settle the shape.

**9. Beside a real precursor series**

The example is modelled on titanium tetrakis(dialkylamide) precursors, liquids delivered from warmed containers. Its pressures are chosen for illustration, and those of the real compounds at 340 K are lower by a factor of a few, and on some reported values by ten or more. The verdicts on C14 and C20 therefore concern the example, not actual compounds. The trend, the scatter and the isomer spread are round assumptions, not fitted properties of that family. One assumption at risk for real compounds is that carbon number suffices; giving it up, with the assumed isomer spread, takes the C14 probability from 0.95 to about 0.68. A second danger is free amine left in the liquid. Its vapour adds to every reading, so its error is a bias, not zero-mean noise. Take an ideal solution and, for simplicity, the same rough amine vapour pressure of 1000 Torr for every reading. This suits diethylamine; dimethylamine, from the lighter compounds, is several times more volatile. A mole fraction of 10 ppm then contributes 0.010 Torr, which is 8% of the C16 reading, and 120 ppm would account for that whole reading. Correcting all four readings for 10 ppm, with the noise model held fixed, lowers the C14 median from 0.355 to 0.339 Torr and the C20 median from 0.016 to 0.014 Torr. The predicted variance gives no warning of this, because it does not depend on the readings' values.

For screening, then, C20 falls well short of 0.3 Torr under every variation tried here. C14 is a close call. With the assumed isomer spread, repeating the same four measurements cannot bring its standard deviation below 0.10 decade, because its own deviation is independent of theirs; their deviations survive repetition too, and even with σ → 0 the standard deviation is still about 0.126. A descriptor that predicts that deviation could. The numerical output below lists the values used.

Numbers as computed

```
Training carbon numbers: 8 10 12 16
Chosen pressures at 340 K (Torr): 5.00 2.20 1.00 0.12
Readings log10(p/Torr): 0.6990 0.3424 0.0000 -0.9208
Prior trend (decades/carbon), centre (carbons): -0.20 12
Signal sd, reading noise sd (decades): 0.40 0.05
Kernel length (carbons): 6.0
Training residuals y-m (decades): -0.1010 -0.0576 0.0000 -0.1208
A row C8 (decades^2): 0.16250 0.15135 0.12812 0.06578
A row C10 (decades^2): 0.15135 0.16250 0.15135 0.09704
A row C12 (decades^2): 0.12812 0.15135 0.16250 0.12812
A row C16 (decades^2): 0.06578 0.09704 0.12812 0.16250
C14 K* (decades^2): 0.09704 0.12812 0.15135 0.15135
C14 weights (no unit): -0.1565 0.1312 0.5551 0.4787
C14 prior mean (decades): -0.4000
C14 posterior mean (decades): -0.4496
C14 posterior variance (decades^2): 0.001898
C14 sd of f, of new reading (decades): 0.0436 0.0663
C14 pressure 2.5%, median, 97.5% (Torr): 0.2918 0.3552 0.4323
C20 K* (decades^2): 0.02165 0.03990 0.06578 0.12812
C20 weights (no unit): 0.3287 -0.0045 -0.9751 1.4269
C20 prior mean (decades): -1.6000
C20 posterior mean (decades): -1.8053
C20 posterior variance (decades^2): 0.034397
C20 sd of f, of new reading (decades): 0.1855 0.1921
C20 pressure 2.5%, median, 97.5% (Torr): 0.0068 0.0157 0.0362
Log evidence (natural log, y in decades): 2.4016
C14 probability p >= 0.3 Torr: 0.9537
Simulated coverage, f and new reading: 0.9491 0.9494
Coverage of new reading by f interval: 0.8016
Two-valued noise: linear, optimal loss (signal variance): 0.5000 0.4496
Rough vaporization enthalpy (kJ/mol): 60
Thermostat sd (K), pressure sensitivity (decades/K): 1.0 0.0271
Slope sd (decades/carbon), isomer sd (decades): 0.05 0.10
Shared thermostat: C14, C20 means (decades): -0.4483 -1.8044
Shared thermostat: C14, C20 sds (decades): 0.0514 0.1866
Uncertain slope: C14, C20 means (decades): -0.4488 -1.8151
Uncertain slope: C14, C20 sds (decades): 0.0447 0.2276
Isomer spread: C14, C20 means (decades): -0.4609 -1.7288
Isomer spread: C14, C20 sds (decades): 0.1305 0.2509
These three combined: C14, C20 means (decades): -0.4600 -1.7326
These three combined: C14, C20 sds (decades): 0.1333 0.2938
Kernel uncertainty: C14, C20 means (decades): -0.4584 -1.7376
Kernel uncertainty: C14, C20 sds (decades): 0.0465 0.1594
Combined C14 probability p >= 0.3 Torr: 0.6815
Rough amine vapour pressure (Torr), mole fraction (ppm): 1000 10
Amine partial pressure (Torr): 0.010
Amine-corrected C14, C20 means (decades): -0.4702 -1.8553
Amine-corrected C14, C20 medians (Torr): 0.3387 0.0140
Amine fraction equalling whole C16 reading (ppm): 120
```
